\section*{Conduction-Band Spin Splitting from Shear Strain in Zinc-Blende Crystals}

\section{Spin splitting of the conduction band under shear}

\subsection{What symmetry allows}

Let $x,y,z$ be the cubic axes of a zinc-blende crystal, $\mathbf k$ the electron wavevector measured from the zone centre, $\boldsymbol\sigma$ the Pauli matrices and $e_{ij}$ the symmetric strain tensor. To lowest order, a spin splitting caused by strain is linear in $\boldsymbol\sigma$, $\mathbf k$ and $e_{ij}$. Since strain and $\boldsymbol\sigma$ are dimensionless, its coefficient is an energy times a length. Time reversal changes the signs of both $\boldsymbol\sigma$ and $\mathbf k$, so it permits the product. The point group $T_d$ fixes the rest.

The 24 operations of $T_d$ permute the axes and multiply them by signs $s_x,s_y,s_z=\pm1$ with $s_xs_ys_z=1$. The wavevector is a polar vector. The spin is axial, so it acquires an extra factor $-1$ under odd permutations, whose determinant is $-1$. Collect the shears in
\begin{equation}
\boldsymbol\eta=(e_{yz},\,e_{zx},\,e_{xy}).
\label{eq:eta}
\end{equation}
Under the sign changes $e_{yz}\to s_ys_ze_{yz}=s_xe_{yz}$, because $s_xs_ys_z=1$. Each component of $\boldsymbol\eta$ is labelled by its missing axis, so permutations also act on it as on a polar vector. Within $T_d$, therefore, $\boldsymbol\eta$ transforms like $\mathbf k$.

A term $\sigma_ak_b\eta_c$ acquires the factor $s_as_bs_c$. This equals one for every allowed choice of signs only if $a,b,c$ are all different. Six terms remain. Cyclic permutations link them in threes, and exchanging $x$ and $y$ turns $\sigma_xk_y\eta_z$ into $-\sigma_yk_x\eta_z$. One combination survives:
\begin{equation}
H_{\rm shear}=\frac C2\,\boldsymbol\sigma\cdot(\mathbf k\times\boldsymbol\eta).
\label{eq:general}
\end{equation}
The factor $1/2$ is the convention that defines $C$. If $e_{xy}$ is the sole shear, $\mathbf k\times\boldsymbol\eta=e_{xy}(k_y,-k_x,0)$ and
\begin{equation}
H=\frac C2\,e_{xy}(\sigma_xk_y-\sigma_yk_x).
\label{eq:H}
\end{equation}

Normal strains allow a second term. The sign changes now require $\sigma_ak_ae_{cc}$. Exchanging $y$ and $z$ reverses $\sigma_xk_x$, which removes $e_{xx}$ from its coefficient and leaves $e_{yy}-e_{zz}$. With the cyclic partners,
\begin{equation}
H_{\rm n}=\frac D2\big[\sigma_xk_x(e_{yy}-e_{zz})+\sigma_yk_y(e_{zz}-e_{xx})+\sigma_zk_z(e_{xx}-e_{yy})\big].
\label{eq:normal}
\end{equation}
Without strain the same exchange forbids $\sigma_xk_x$ itself, so the unstrained band has no spin splitting linear in $\mathbf k$.

\subsection{The splitting}

Square (\ref{eq:H}), using $\sigma_x^2=\sigma_y^2=1$ and $\sigma_x\sigma_y+\sigma_y\sigma_x=0$:
\begin{align}
H^2&=\Big(\frac{Ce_{xy}}2\Big)^2\big[k_y^2+k_x^2-k_xk_y(\sigma_x\sigma_y+\sigma_y\sigma_x)\big]\nonumber\\
&=\Big(\frac{Ce_{xy}}2\Big)^2k_\parallel^2,\qquad k_\parallel=\sqrt{k_x^2+k_y^2}.
\label{eq:square}
\end{align}
Both eigenvalues of $H$ thus have magnitude $|Ce_{xy}|k_\parallel/2$. Their sum is the trace of $H$, which is zero, so they have opposite signs. The splitting at fixed $\mathbf k$ is
\begin{equation}
\boxed{\;\Delta=|C|\,|e_{xy}|\,k_\parallel\;}
\label{eq:result}
\end{equation}

The shear magnitude here is that of the tensor component. The engineering shear is the angle by which the $x$ and $y$ axes close. Under the strain, unit vectors along these axes become $(1,e_{xy},0)$ and $(e_{xy},1,0)$. Their scalar product is $2e_{xy}$, so to first order $\gamma_{xy}=2e_{xy}$. In terms of this angle the splitting is $|C||\gamma_{xy}|k_\parallel/2$.

The wavevector in (\ref{eq:result}) is the in-plane part, and $k_z$ has no effect on this term. Write $H=\mathbf b\cdot\boldsymbol\sigma$ with $\mathbf b=(Ce_{xy}/2)(k_y,-k_x,0)$. The upper state has its spin along $\mathbf b$ and the lower state opposite to it. Both spins lie in the plane, perpendicular to the in-plane wavevector. Reversing the strain exchanges the two spin directions and leaves $\Delta$ unchanged.

For several shears at once, the same calculation with (\ref{eq:general}) gives $\Delta=|C||\mathbf k\times\boldsymbol\eta|$. If $e_{yz}=e_{zx}=e_{xy}=e$, then $\boldsymbol\eta$ has length $\sqrt3|e|$ along $[111]$ and $\Delta=\sqrt3|Ce|k\sin\theta$, where $\theta$ is the angle between $\mathbf k$ and $[111]$. Electrons moving along that axis are not split by the shear.

\subsection{Where the coefficient comes from}

Symmetry leaves the size of $C$ open. The eight-band model supplies it from an $s$-like conduction state $S$ and three $p$-like valence states $X,Y,Z$, each with two spins. The orbitals can be chosen real. The momentum operator then has imaginary matrix elements between them and the strain potential has real ones, so the coupling of $S$ to $p$ state $a$ is
\begin{equation}
V_a=iPk_a+C_2\eta_a,
\label{eq:V}
\end{equation}
with $P$ and $C_2$ real. The second term exists because $\eta_a$ transforms like the orbital $a$. In a crystal with inversion symmetry it would vanish, since strain is even and a $p$ state odd.

The spin-orbit interaction among the $p$ states is $H_p=(\Delta_{\rm so}/3)(\mathbf L\cdot\boldsymbol\sigma-1)$, with $(L_g)_{ab}=-i\epsilon_{gab}$ and $\epsilon_{gab}$ the antisymmetric symbol. From $\mathbf L\cdot\boldsymbol\sigma=J(J+1)-2-\tfrac34$, its eigenvalues are $1$ for $J=3/2$ and $-2$ for $J=1/2$. The valence levels lie at $0$ and $-\Delta_{\rm so}$, and the conduction level lies at $E_g$. The projectors on the two valence levels are
\begin{equation}
\Pi_{3/2}=\tfrac13(2+\mathbf L\cdot\boldsymbol\sigma),\qquad
\Pi_{1/2}=\tfrac13(1-\mathbf L\cdot\boldsymbol\sigma),
\label{eq:proj}
\end{equation}
as inserting the eigenvalues $1$ and $-2$ confirms.

The two parts of the wave function obey $(E-E_g)\psi_s=V\psi_p$ and $(E-H_p)\psi_p=V^\dagger\psi_s$. Eliminating $\psi_p$ adds $V(E-H_p)^{-1}V^\dagger$ to the conduction-band energy. For couplings small compared with $E_g$, set $E=E_g$ in this term. Then
\begin{align}
(E_g-H_p)^{-1}&=\frac{\Pi_{3/2}}{E_g}+\frac{\Pi_{1/2}}{E_g+\Delta_{\rm so}}=A+B\,\mathbf L\cdot\boldsymbol\sigma,\nonumber\\
B&=\frac13\Big(\frac1{E_g}-\frac1{E_g+\Delta_{\rm so}}\Big)=\frac{\Delta_{\rm so}}{3E_g(E_g+\Delta_{\rm so})}.
\label{eq:B}
\end{align}
The number $A$ multiplies $\sum_a|V_a|^2=P^2k^2+C_2^2\eta^2$, which shifts both spins equally. The spin-dependent part is
\begin{equation}
B\sum_{gab}V_a(-i\epsilon_{gab})V_b^*\sigma_g=-iB\,\boldsymbol\sigma\cdot(\mathbf V\times\mathbf V^*).
\label{eq:cross}
\end{equation}
The products $\mathbf k\times\mathbf k$ and $\boldsymbol\eta\times\boldsymbol\eta$ vanish, so
\begin{equation}
\mathbf V\times\mathbf V^*=iPC_2\,\mathbf k\times\boldsymbol\eta-iPC_2\,\boldsymbol\eta\times\mathbf k
=2iPC_2\,\mathbf k\times\boldsymbol\eta.
\label{eq:VV}
\end{equation}
Equation (\ref{eq:cross}) becomes $2BPC_2\,\boldsymbol\sigma\cdot(\mathbf k\times\boldsymbol\eta)$. Comparison with (\ref{eq:general}) gives $C=4BPC_2$, or
\begin{equation}
C=\frac43\,\frac{PC_2\Delta_{\rm so}}{E_g(E_g+\Delta_{\rm so})}.
\label{eq:C}
\end{equation}
Within this model the splitting needs motion ($P$), missing inversion symmetry ($C_2$) and valence spin-orbit coupling ($\Delta_{\rm so}$). If any one is zero, so is $C$.

Equation (\ref{eq:C}) is a leading-order result. It was tested by diagonalizing the full eight-band matrix with the parameters of the example below, at $\mathbf k=(0.006,0.008,0.005)$ nm$^{-1}$ and $e_{xy}=\pm10^{-4}$. The splitting agreed with (\ref{eq:result}) to within one part in a thousand, and the upper spin had the predicted direction for both signs of strain. For $\mathbf k$ along $x$ and $e_{xy}=10^{-4}$, doubling $k$ from 0.04 to 0.08 nm$^{-1}$ multiplied the relative deviation by 4, within 0.3, as a correction of order $k^2$ requires.

\subsection{Shear produced by a uniaxial stress}

A tension $S$ along the unit vector $\mathbf n=(1,1,0)/\sqrt2$ has stress components $s_{ij}=Sn_in_j$. Hence $s_{xx}=s_{yy}=s_{xy}=S/2$ and the others vanish. With cubic elastic constants $c_{11},c_{12},c_{44}$, Hooke's law reads $s_{xy}=c_{44}(2e_{xy})$ and $s_{xx}-s_{zz}=(c_{11}-c_{12})(e_{xx}-e_{zz})$, so
\begin{equation}
e_{xy}=\frac S{4c_{44}},\qquad
\delta\equiv e_{xx}-e_{zz}=\frac S{2(c_{11}-c_{12})}.
\label{eq:stress}
\end{equation}
The other shears are zero and $e_{xx}=e_{yy}$. A $[110]$ stress therefore produces the wanted shear together with a difference of normal strains, which brings in (\ref{eq:normal}).

\subsection{Spin precession}

An electron that is not in a spin eigenstate precesses about $\mathbf b$. From $d\langle\boldsymbol\sigma\rangle/dt=(i/\hbar)\langle[H,\boldsymbol\sigma]\rangle$ and the commutators of the Pauli matrices,
\begin{equation}
\frac{d\langle\boldsymbol\sigma\rangle}{dt}=\frac2\hbar\,\mathbf b\times\langle\boldsymbol\sigma\rangle,
\label{eq:precess}
\end{equation}
so the angular frequency is $2|\mathbf b|/\hbar=\Delta/\hbar$. Let the electron have effective mass $m$, an in-plane wavevector $k$ and speed $\hbar k/m$. One turn takes the time $2\pi\hbar/\Delta$ and the distance
\begin{equation}
L=\frac{\hbar k}m\,\frac{2\pi\hbar}{|Ce_{xy}|k}=\frac{2\pi\hbar^2}{m|Ce_{xy}|}.
\label{eq:L}
\end{equation}
The wavevector cancels because speed and precession rate are both proportional to it. The small spin-dependent part of the velocity, $|Ce_{xy}|/2\hbar$, has been dropped. Its ratio to $\hbar k/m$ is $\pi/(kL)$.

\subsection{Example: n-type GaAs under tension}

Take bulk n-type GaAs at 10 K under 0.20 GPa of tension along $[110]$. The parameters are rough typical values: $E_g=1.50$ eV, $\Delta_{\rm so}=0.34$ eV, $P=1.00$ eV\,nm, $m=0.067$ free-electron masses, and $c_{11},c_{12},c_{44}=120,54,60$ GPa. The coupling $C_2$ is poorly known. The value 3.00 eV is chosen to put $C$ near half an eV\,nm, and the splitting inherits this uncertainty. Further digits below serve to follow the arithmetic.

Equations (\ref{eq:C}) and (\ref{eq:stress}) give
\begin{equation}
C=\frac43\,\frac{1.00\times3.00\times0.34}{1.50\times1.84}=0.493\ \text{eV\,nm},\qquad
e_{xy}=\frac{0.20}{4\times60}=8.33\times10^{-4}.
\label{eq:num1}
\end{equation}
Let the Fermi wavevector be $k_F=0.10$ nm$^{-1}$. Counting two spins per state in the Fermi sphere gives the density $k_F^3/3\pi^2=3.4\times10^{16}$ cm$^{-3}$. For an electron at the Fermi surface with $k_z=0$,
\begin{equation}
\Delta=0.4106\ \text{meV\,nm}\times0.10\ \text{nm}^{-1}=41\ \mu\text{eV},
\label{eq:num2}
\end{equation}
or 9.9 GHz as a precession frequency. The Fermi energy $\hbar^2k_F^2/2m$ is 5.69 meV, so $\hbar^2/m=2\times5.69/0.10^2=1138$ meV\,nm$^2$. Equation (\ref{eq:L}) then gives $L=2\pi\times1138/0.4106$ nm $=17.4\ \mu$m. The dropped velocity is about 0.2\% of the speed.

\subsection{What changes the number}

\paragraph{The Dresselhaus term.} The squares $k_x^2,k_y^2,k_z^2$ transform like the normal strains, so (\ref{eq:normal}) has a counterpart without strain, $\gamma_D[\sigma_xk_x(k_y^2-k_z^2)+\text{cyclic}]$. For $k_z=0$ it reduces to
\begin{equation}
\gamma_D(\sigma_xk_xk_y^2-\sigma_yk_yk_x^2)=\gamma_Dk_xk_y(\sigma_xk_y-\sigma_yk_x),
\label{eq:dress}
\end{equation}
which has the matrix form of (\ref{eq:H}). The coefficients add:
\begin{equation}
\Delta_{\rm tot}=k\,|Ce_{xy}+2\gamma_Dk_xk_y|.
\label{eq:total}
\end{equation}
Along $[110]$, $2k_xk_y=k^2$; along $[1\bar10]$ it is $-k^2$. With the rough value $\gamma_D=0.020$ eV\,nm$^3$ the cubic term alone gives 20 $\mu$eV at $k_F$. Taking $Ce_{xy}$ and $\gamma_D$ to have the same sign, the total is 61 $\mu$eV along $[110]$ and 21 $\mu$eV along $[1\bar10]$. Opposite signs exchange the two directions. The splitting along $[1\bar10]$ vanishes at $k=\sqrt{Ce_{xy}/\gamma_D}=0.143$ nm$^{-1}$. With the shear and Dresselhaus terms alone, (\ref{eq:result}) is thus a good approximation in every in-plane direction only well below this wavevector. Normal strains, treated next, can add a term linear in $k$, whose relative effect does not fade at small $k$. Along $x$ and $y$ the cubic term vanishes.

\paragraph{Normal strains.} With $e_{xx}=e_{yy}$, (\ref{eq:normal}) becomes $(D\delta/2)(\sigma_xk_x-\sigma_yk_y)$. Added to (\ref{eq:H}), it makes the components of $2\mathbf b$ equal to $Ce_{xy}k_y+D\delta k_x$ and $-(Ce_{xy}k_x+D\delta k_y)$. Let $\phi$ be the angle of $\mathbf k$ from $x$, so that $2k_xk_y=k^2\sin2\phi$ for $k_z=0$. The sum of squares gives
\begin{equation}
\Delta=k\sqrt{(Ce_{xy})^2+(D\delta)^2+2Ce_{xy}D\delta\sin2\phi}.
\label{eq:both}
\end{equation}
Here $\delta=1.52\times10^{-3}$, larger than the shear. For $D=C/10$, an illustrative ratio and not a known one, the two strain terms together give 49 $\mu$eV along $[110]$ and 34 $\mu$eV along $[1\bar10]$.

\paragraph{Higher orders and valence strain.} The eight-band matrix, with valence deformation potentials $b=-2.0$ eV and $d=-4.5$ eV included, gives 40.5 $\mu$eV along $[110]$ and 40.9 $\mu$eV along $[1\bar10]$. These lie about 1.3\% and 0.5\% below (\ref{eq:result}). Without valence strain this model is symmetric under rotation about $z$, since $\mathbf k$ and $\boldsymbol\eta$ enter as vectors and $\boldsymbol\eta$ points along $z$. The difference between the two directions therefore comes from the valence strain. The calculation leaves out the change of the gap with volume. With a typical gap deformation potential of $-8.5$ eV, the tension lowers the gap by about 7 meV and raises both values by about 0.4 $\mu$eV. This is comparable to the deviations themselves, so only their order of magnitude is meaningful.

\paragraph{Collisions.} A mobility $\mu$ of 5000 cm$^2$/Vs corresponds to a scattering time $\tau=m\mu/e=0.19$ ps and a level width $\hbar/\tau=3.5$ meV, some 84 times the splitting. The two levels are not resolved in energy. The spin turns by $\Delta\tau/\hbar=0.012$ rad in one scattering time, so $L$ is far longer than a free path. For motion back and forth along one in-plane line all rotations share an axis. With the shear term alone the total angle still follows the net displacement; with the Dresselhaus term this holds only while the magnitude of $\mathbf k$ stays the same. When scattering changes the line of motion, the axes differ, the rotations do not commute, and an ensemble of spins dephases.

\paragraph{Temperature.} At 10 K the thermal energy, 0.86 meV, is well below the Fermi energy, so $k_F$ sets the scale of the wavevector. The Fermi sphere is only a rough picture here. With a dielectric constant near 12.9 the donor binding energy is about 5.5 meV, close to the Fermi energy, and the density is only about twice that of the metal-insulator transition. The free path at the mobility above is 33 nm, about $3/k_F$, so the wavevector is blurred by roughly a third. At 300 K, lowering the gap to 1.40 eV with the other parameters fixed raises $C$ to 0.56 eV\,nm. The larger change is in the wavevector: the one at which $\hbar^2k^2/2m$ equals the thermal energy is 0.213 nm$^{-1}$. There the Dresselhaus splitting along $[110]$ is about twice the strain splitting at the same stress: 1.95 times with $\gamma_D$ held at its low-temperature value, and 2.1 to 2.2 times if $\gamma_D$ rises by roughly 10\% with the smaller gap, as a fourteen-band estimate suggests.

\paragraph{Real layers.} A stress of a few tenths of a GPa is a plausible size for a strained semiconductor layer, but its direction matters. Lattice mismatch to a (001) substrate stresses the layer equally along $x$ and $y$ and gives no $e_{xy}$. The shear needs an in-plane stress that differs between $[110]$ and $[1\bar10]$, as bending along one of these directions can supply. The density and mass are ordinary for n-type GaAs. The numbers above are for a bulk electron with $k_z=0$, and a thin layer departs from this. Confinement along $z$ replaces $k_z^2$ by a nonzero average, and the Dresselhaus term gains a linear part $-\gamma_D\langle k_z^2\rangle(\sigma_xk_x-\sigma_yk_y)$. This has the form of the normal-strain term, with $D\delta$ replaced by $-2\gamma_D\langle k_z^2\rangle$, and it grows as the layer is thinned, as long as the barriers are high enough to keep the electron inside. An electric field along $z$ transforms like $\eta_z$ and adds a term of the form (\ref{eq:H}) even without strain. The shear can create such a field itself, because GaAs is piezoelectric. With a piezoelectric constant near 0.16 C/m$^2$ the unscreened field at $e_{xy}=8.33\times10^{-4}$ is about 23 kV/cm, and a rough eight-band estimate puts its term at about half of $Ce_{xy}$. The doped bulk screens this field within some 10 nm, but a thin or depleted layer need not. Even in the bulk, at the density chosen here and with $\gamma_D=0.020$ eV\,nm$^3$, the Dresselhaus term moves the 41 $\mu$eV of the strain term to between 21 and 61 $\mu$eV, depending on the in-plane direction, and the length $L$ to between 34 and 12 $\mu$m. Band models give $\gamma_D$ from about 0.010 to 0.028 eV\,nm$^3$, for which the range is 31 to 51 or 13 to 69 $\mu$eV.

\section*{Values computed for the example and the checks}
\begin{verbatim}
gap at low temperature: 1.50 eV
valence spin-orbit splitting: 0.34 eV
momentum coupling P: 1.00 eV nm
shear coupling C2: 3.00 eV
elastic constants C11, C12, C44: 120, 54, 60 GPa
tension along [110]: 0.20 GPa
Fermi wavevector: 0.10 1/nm
effective mass: 0.067 m0
shear invariants, normal-strain invariants: 1, 1 (count)
coefficient C: 0.4928 eV nm
tensor shear e_xy: 8.333e-04 (dimensionless)
engineering shear 2 e_xy: 1.667e-03 (dimensionless)
product C e_xy: 0.4106 meV nm
spin splitting, strain term: 41.06 ueV
same splitting as frequency: 9.93 GHz
length for one spin turn: 17.40 um
electron density: 3.38e+16 cm^-3
Fermi energy: 5.69 meV
temperature of use: 10 K
thermal energy at that temperature: 0.86 meV
Dresselhaus coefficient: 0.020 eV nm^3
Dresselhaus splitting alone, [110]: 20.00 ueV
strain + Dresselhaus, [110]: 61.06 ueV
strain + Dresselhaus, [1-10]: 21.06 ueV
wavevector of cancellation, [1-10]: 0.1433 1/nm
normal strain difference e_xx - e_zz: 1.515e-03 (dimensionless)
illustrative ratio D/C: 0.10 (dimensionless)
both strain terms, [110]: 48.53 ueV
both strain terms, [1-10]: 33.60 ueV
valence potentials b, d: -2.0, -4.5 eV
eight-band splitting, [110]: 40.51 ueV
eight-band splitting, [1-10]: 40.85 ueV
mobility: 5000 cm2/Vs
scattering time: 0.190 ps
collision broadening: 3.46 meV
spin rotation per scattering time: 0.0119 rad
gap at 300 K: 1.40 eV
coefficient C with that gap: 0.5583 eV nm
thermal wavevector at 300 K: 0.213 1/nm
Dresselhaus/strain ratio there, [110]: 1.95 (dimensionless)
\end{verbatim}
